The zincblende X1–X3 splitting from the antisymmetric potential, part 2

We treat one electron without spin in a fixed local potential, in a zincblende crystal with cubic lattice constant a. The problem is how the conduction doublet at X = (2π/a)(0,0,1), degenerate in diamond, splits when the two atoms differ. Atom A is at −τ and atom B at +τ, with τ = (a/8)(1,1,1). Their real form factors v_A and v_B give

S = (v_A + v_B)/2,  D = (v_A − v_B)/2.

A subscript gives |G|² in units of (2π/a)². The Hamiltonian is H(λ) = H0 + λW, with W the D part; λ = 0 is the diamond limit and λ = 1 the compound. Wavevectors are written in units of 2π/a, the average potential is zero, and

ε = ħ²(2π/a)²/(2m)

is the kinetic energy of a free electron at X, with m the free-electron mass.

Q and Z are the twofold rotations through A about the x and z directions. The conduction states |±⟩ have Q = ±1 and energies E₊ and E₋. Inversion through the bond midpoint exchanges them and reverses W. |−⟩ vanishes at A and |+⟩ at B. Part I showed that

Δ(λ) = E₊ − E₋ = 2λ⟨+|W|+⟩ + O(λ³),

that the mean of the two levels is even in λ, and that doublets with Z = −1, such as X4, cannot be split by W.

With phases measured from A, the matrix element between plane waves differing by G is

U(G) = ½[v_A + v_B exp(−2iG·τ)].

It equals D4 for |G|² = 4 and S8 for |G|² = 8. For |G|² = 3 or 11 the B part cancels in a sum containing both G and −G.

The lowest plane waves at X are two waves (0,0,±1) of kinetic energy ε and four waves (±1,±1,0) of kinetic energy 2ε. Their equal-amplitude sums are fully symmetric about A:

|z⟩ = [(0,0,1) + (0,0,−1)]/√2,
|p⟩ = ½ Σ (±1,±1,0).

13. The six-wave energies

Set λ = 1 for the moment. In |z⟩ the two waves differ by (0,0,2), which contributes D4:

⟨z|H|z⟩ = ε + D4.

In |p⟩ each wave couples to two others by vectors of length squared 4 and to the opposite wave by one of length squared 8:

⟨p|H|p⟩ = 2ε + S8 + 2D4.

Between |z⟩ and |p⟩ there are eight wave pairs, and their differences are the eight vectors (±1,±1,±1). The B parts cancel, leaving 8 × v_A/2 = 4v_A. The normalization factor is 1/(2√2), so

⟨z|H|p⟩ = 4v_A/(2√2) = √2 v_A = √2(S3 + D3).

These two states have Q = +1 and Z = +1. Their partners with Q = −1 are obtained by inversion: they are fully symmetric about B, and their matrix has D replaced by −D. With σ = ±1, both matrices are

[ε + σD4,  √2(S3 + σD3)]
[√2(S3 + σD3),  2ε + S8 + 2σD4].

The two matrices account for four of the six states. The remaining two are the differences (1,1,0) − (−1,−1,0) and (1,−1,0) − (−1,1,0). They have Z = −1, and the coupling of opposite waves enters with a minus sign. Their mutual coupling is ½(D4 − D4 − D4 + D4) = 0. Both energies are 2ε − S8, independent of D. This is the X4 doublet, unsplit as Part I requires.

The conduction level is the upper root of the 2×2 matrix. Half the sum of the diagonal elements plus the usual square root gives

E_σ = (3ε + S8 + 3σD4)/2 + √{[(ε + S8 + σD4)/2]² + 2(S3 + σD3)²}.

When D = 0 the two values of σ give the same energy. The state σ = +1 is totally symmetric about A and is called X1 when the origin is on A. The state σ = −1 changes sign under Q but not under the mirror planes containing the z axis, as a function z would; it is called X3. Moving the origin to B exchanges the names, so a statement that X1 lies below X3 needs the origin to be stated.

14. The linear coefficient in six waves

Put D → λD and expand for small λ. Let

δ = (ε + S8)/2,  R = √(δ² + 2S3²).

The first term of E₊ has derivative 3D4/2. Under the root, the derivative at λ = 0 is

2δ(D4/2) + 4S3D3 = δD4 + 4S3D3.

The derivative of the root itself is this divided by 2R. Since E₋ has the opposite slope, the linear splitting at λ = 1, which is the slope of Δ at the origin, is

Δ₁ = 2[D4(3/2 + δ/(2R)) + 2S3D3/R].

S3 is negative in the example. If D3 and D4 have equal signs, the two terms oppose each other. The reason lies in the upper eigenvector: for S3 < 0 its amplitudes on |z⟩ and |p⟩ have opposite signs, so the off-diagonal perturbation √2D3 enters with a minus sign, while the diagonal perturbations D4 and 2D4 enter with plus signs. In the lower eigenvector the amplitudes have equal signs, and the contributions add.

The terms cancel when

D4/D3 = −(2S3/R)/(3/2 + δ/(2R)).

This is an accident of the numbers, not a symmetry.

15. Six waves with numbers

The parameters are round values, rough for the regime of GaAs with A as the cation:

a = 0.565 nm, giving ε = 4.712 eV;
S3 = −3.1 eV, S8 = 0.2 eV, S11 = 0.8 eV;
D3 = 1.0 eV, D4 = 0.7 eV, D11 = 0.1 eV.

All other form factors are zero. Then

δ = (4.712 + 0.2)/2 = 2.456 eV,
R = √(2.456² + 2 × 3.1²) = 5.025 eV.

The D4 part of the linear splitting is

2 × 0.7 × [1.5 + 2.456/(2 × 5.025)] = 2.442 eV,

and the D3 part is

4 × (−3.1) × 1.0/5.025 = −2.468 eV.

Their sum is −0.026 eV. The cancelling ratio D4/D3 is 0.707, and the chosen ratio is 0.7, so six waves happen to sit almost on the cancellation.

At λ = 1 the full six-wave energies are E₊ = 12.303 eV and E₋ = 12.287 eV. Their difference is +0.017 eV, opposite in sign to the linear estimate. The law still holds as λ → 0, but here its coefficient is so small that higher terms win before λ reaches 1. A small splitting is therefore not by itself evidence that the linear law applies.

16. What the next eight waves do

The next shell contains (±2,0,±1) and (0,±2,±1), with kinetic energy 5ε. For σ = +1 take the equal-amplitude sum

|t⟩ = (1/√8) Σ (eight waves).

Within this shell each wave couples to one other by D4, through reversal of its z component, and to two others by S8. The remaining differences have |G|² = 12, 16 or 20, where this model has no potential. So

⟨t|H|t⟩ = 5ε + 2S8 + D4.

Each of the two waves in |z⟩ couples to four waves of |t⟩ by D4 and to four by S8. The normalization is 1/(√2√8) = 1/4, giving

⟨z|H|t⟩ = 8(S8 + D4)/4 = 2(S8 + D4).

Between |p⟩ and |t⟩ there are 32 pairs. Sixteen differences have |G|² = 3 and sixteen have |G|² = 11. The B parts cancel in opposite pairs, leaving 8[v_A(3) + v_A(11)]. Division by 2√8 gives

⟨p|H|t⟩ = √2(S3 + S11 + D3 + D11).

For σ = −1, reverse every D. The resulting 3×3 problem has a linear splitting of 0.441 eV, compared with −0.026 eV for six waves.

The direction of this change can be estimated. The upper six-wave eigenvector has weights (1 − δ/R)/2 on |z⟩ and (1 + δ/R)/2 on |p⟩. Its amplitudes are therefore −0.506 and 0.863. Its coupling to |t⟩ is g0 + σλg1, with

g0 = −0.506 × 0.4 + 0.863 × √2 × (−2.3) = −3.01 eV,
g1 = −0.506 × 1.4 + 0.863 × √2 × 1.1 = 0.63 eV.

The diamond energy of |t⟩ is 5 × 4.712 + 0.4 = 23.96 eV, and the six-wave doublet is at 12.19 eV, so the gap is 11.77 eV. Second-order repulsion lowers the conduction level by g²/gap. The part of this shift linear in λ is −2σλg0g1/gap, and its contribution to the splitting at λ = 1 is

−4 × (−3.01) × 0.63/11.77 ≈ +0.6 eV.

The full change from 6 to 14 waves is +0.47 eV. The estimate stops at second order in the coupling to |t⟩ and neglects changes of the gap and of the six-wave eigenvector. Including those changes moves it only from 0.65 to 0.61 eV, so most of the excess comes from higher orders in the coupling. The estimate does give the sign: the σ = −1 state is repelled more strongly and ends lower.

17. The large-basis result

With 222 plane waves the linear splitting at λ = 1 is the sum of three parts:

D3: −1.442 eV
D4: +1.495 eV
D11: +0.155 eV
Sum, taken before rounding the parts: 0.209 eV.

Equivalently, diagonalizing W within the diamond doublet gives −0.104 and +0.104 eV, whose separation is the same 0.209 eV. Fourteen waves gave the right sign but about twice the converged coefficient. The large parts again nearly cancel, so a small truncated basis is unsafe for the number even where it displays the mechanism.

The full splitting follows the law as shown here:

λ = 0.10: linear 0.0209 eV, full 0.0209 eV
λ = 0.25: linear 0.0522 eV, full 0.0529 eV
λ = 0.50: linear 0.1043 eV, full 0.1103 eV
λ = 1.00: linear 0.2086 eV, full 0.2521 eV

The cubic coefficient, extracted near λ = 0, is 0.049 eV. At λ = 0.5 it predicts a correction of 0.049/8 = 0.006 eV, as found. At λ = 1 the remainder is 0.043 eV, or 21% of the linear term. For this compound linearity is thus a fair first estimate, not an accurate law at full strength.

At λ = 1, E₊ = 10.830 eV and E₋ = 10.578 eV. Their mean has risen by 0.067 eV from the diamond level, the even shift allowed in Part I. The lower state is |−⟩, which has its node on the cation. It is X3 with the origin on the cation and X1 with the origin on the anion.

18. Leaving X: the displaced minimum

Let the wavevector be X − κẑ, with κ in units of 2π/a. The kinetic energy of wave q changes by

ε(κ² − 2κq_z).

The operator q_z is reversed by Q, so it has no diagonal elements in |±⟩, but it may couple them. In the diamond limit its first-order effect is a pair of levels at ±Pκ, where P is the magnitude of that coupling including the factor 2ε. The computed separations are 0.0185 eV at κ = 0.005 and 0.0371 eV at κ = 0.010, in the ratio 2. Hence P = 0.01854/(2 × 0.005) = 1.85 eV.

Add a common curvature Aκ² and the splitting at X. The lower band, measured from the mean, is

E(κ) = Aκ² − √[(Δ/2)² + P²κ²].

Its derivative vanishes at κ = 0, or where the root equals P²/(2A). The second solution exists if |Δ|/2 < P²/(2A). Writing κ0 = P/(2A) for the diamond minimum, it lies at

κ² = κ0² − (Δ/2P)².

In this approximation the splitting rounds the crossing and draws the minimum towards X.

On a scan along this line in steps of 0.005, the computed diamond minimum is at κ0 = 0.165. With Δ = 0.252 eV the formula gives κ ≈ 0.15, but the large-basis minimum on the same scan is at 0.090. The depth below X shows the same discrepancy. With A = P/(2κ0) ≈ 5.6 eV the formula gives a little over 50 meV, and the computed value is 7.7 meV. With parameters taken from diamond, the two-level form gives the direction of the change but not its size. The reason is that the antisymmetric potential also changes the parameters. Second-order perturbation theory in κ at λ = 1 gives P = 1.54 eV, with curvatures of 7.07 eV for the lower state and 4.69 eV for the upper. The smaller P with the mean of these curvatures already moves the minimum to 0.103 and reduces the depth to 14 meV. Keeping the two curvatures separate gives 0.088 and 7.6 meV, close to the large-basis values.

19. How far the example resembles GaAs

The lattice constant is close to that of GaAs, and the model's direct gap of 1.67 eV is somewhat above the real gap of roughly 1.4 eV at room temperature. The lower X level lies 1.79 eV above the valence top, just 0.12 eV above the conduction level at Γ. The real separation is roughly 0.5 eV. The model's lowest conduction level at L is also about 1.79 eV above the valence top, almost level with X, whereas in GaAs it lies roughly 0.2 eV below X. The model is therefore far from typical in the order and spacing of its valleys and should not be used for intervalley transfer. A splitting of 0.25 eV has the right general size, a few tenths of an eV, but it is not a prediction.

The sensitivity explains why. With everything else fixed, the D4 part changes by 1.495/0.7 = 2.1 eV per eV of D4. An error of 0.1 eV in D4 therefore moves the linear splitting by 0.21 eV, as much as its whole value. Nonlocality of the atomic potentials and self-consistent charge transfer are left out, and their effect has not been calculated.

Two other changes to the model were computed, and both have little effect on the splitting. Enlarging the basis to 388 waves changes the splitting by about 0.00001 eV. A spin-orbit model with equal cores on both atoms, adjusted to give 0.30 eV at the valence top, changes it by 0.0002 eV; in the diamond limit the conduction level at X remains unsplit with this coupling present. These cores are Gaussian p-like projectors of width 0.04 nm. Unequal cores can have a larger effect: with the coupling on the cation alone, at a strength that gives 0.34 eV at the valence top, the change is 0.006 eV. This value depends on the assumed core. A width of 0.06 nm gives −0.006 eV, and a width of 0.025 nm gives roughly +0.02 eV. With the coupling on the anion alone and the width of 0.04 nm, the change is only 0.0002 eV. The model therefore indicates an effect of at most a few hundredths of an eV over these widths, and does not fix its sign.

The atoms of a real crystal are not at rest. With a rough rms thermal displacement of 0.008 nm along each axis, each form factor is multiplied by exp(−G²u²/2), where u is that displacement and G is in nm⁻¹. This smearing of the average potential changes the splitting by 0.003 eV at fixed lattice constant. It is not the full thermal shift. The instantaneous displacements also mix the electron states, which contributes at the same order in u² and need not be small. That part has not been calculated.

In thermal equilibrium at 300 K, where the thermal energy is 25.9 meV, the Boltzmann factor of the upper X level relative to the lower is exp(−252/25.9) ≈ 6 × 10⁻⁵. A model of electrons near X may then omit the upper level as a reservoir of carriers, but not its coupling to the lower band, which displaces the minimum. The 7.7 meV dip is smaller than the thermal energy, so electrons are not confined to its bottom. In a strong electric field the carriers are not in equilibrium at the lattice temperature, and this Boltzmann factor no longer gives the occupation.

The remaining intermediate values are in the numerical output below.

Calculated quantities

```
lattice constant a = 0.565 nm; epsilon = 4.7118 eV
S3, S8, S11 = -3.1, 0.2, 0.8 eV
D3, D4, D11 = 1.0, 0.7, 0.1 eV
six waves: delta = 2.4559 eV, R = 5.0251 eV
six waves, diamond conduction doublet = 12.1928 eV
six waves, diamond X4 doublet = 9.2236 eV
six waves, D4 part of linear splitting = 2.4421 eV
six waves, D3 part of linear splitting = -2.4676 eV
six waves, linear splitting at lam=1 = -0.0255 eV
six waves, E(+) and E(-) at lam=1 = 12.3034, 12.2865 eV
six waves, full splitting = 0.0169 eV
six waves, cancelling ratio D4/D3 = 0.7073 (no unit)
14 waves, linear and full splitting = 0.4411, 0.4895 eV
large basis: 222 waves; check basis: 388 waves
large basis, diamond conduction doublet = 10.6373 eV
eigenvalues of W in the doublet = -0.1043, 0.1043 eV
large basis, D3 part of linear splitting = -1.4416 eV
large basis, D4 part of linear splitting = 1.4948 eV
large basis, D11 part of linear splitting = 0.1554 eV
large basis, linear splitting at lam=1 = 0.2086 eV
large basis, cubic coefficient = 0.0491 eV
lam = 0.00: linear 0.00000 eV, full -0.00000 eV
lam = 0.10: linear 0.02086 eV, full 0.02091 eV
lam = 0.25: linear 0.05216 eV, full 0.05292 eV
lam = 0.50: linear 0.10431 eV, full 0.11026 eV
lam = 1.00: linear 0.20862 eV, full 0.25210 eV
E(+) and E(-) at lam=1 = 10.8303, 10.5782 eV
shift of their mean from lam=0 = 0.0669 eV
(+) density at A, cell average 1 = 2.017 (no unit)
(+) density at B, cell average 1 = 8.2e-31 (no unit)
direct gap at Gamma = 1.672 eV
lower X level above valence top = 1.793 eV
remainder beyond linear at lam=1 = 0.0435 eV
change in splitting with check basis = -0.00001 eV
spin-orbit splitting at Gamma = 0.3016 eV
spin-orbit change of |splitting| at X = 0.00022 eV
diamond spread at X with spin-orbit = 5.1e-13 eV
rms thermal displacement = 0.008 nm
thermal change of signed splitting = 0.0029 eV
diamond doublet separation at 0.005 (2pi/a) = 0.01854 eV
diamond doublet separation at 0.010 (2pi/a) = 0.03709 eV
diamond: lowest point from X, scan to 0.3 = 0.165 (2pi/a)
compound: lowest point from X, same scan = 0.090 (2pi/a)
compound: depth of that point below X = 7.67 meV
thermal energy at 300 K = 25.85 meV
Boltzmann factor of upper X level = 5.82e-05 (no unit)
```
